# Newton-Krylov Computation and Linear Stability of Lugiato-Lefever Solitons: verification in Python

```python
"""
Steady solitons of the Lugiato-Lefever equation by bordered Newton-Krylov.

Result under test: on a ring of angle theta, the equation
  psi_t = -(1+i*alpha) psi + i|psi|^2 psi + i*d*psi_thth + F
has localized steady states. Their Jacobian has a translation null mode;
one drift speed and one pinning condition make the Newton system regular.
The remaining eigenvalues decide linear stability.

alpha: detuning in half linewidths; d: dispersion D2/kappa; F: drive;
time is in units of 2/kappa. Optional terms: cubic dispersion and Raman delay.
The program also converts one soliton to the units of a silicon nitride ring.
"""
import numpy as np
from numpy.fft import fft, ifft, fftfreq, fftshift, ifftshift
from numpy.linalg import norm
from scipy import constants as sc
from scipy.linalg import eig, eigvals, svdvals
from scipy.optimize import brentq


class Ring:
    def __init__(self, n, alpha, drive, disp, cubic=0.0, raman=0.0):
        self.n, self.alpha, self.drive, self.disp = n, alpha, drive, disp
        self.raman = raman
        self.theta = 2*np.pi*np.arange(n)/n - np.pi
        mu = fftfreq(n, 1/n)
        odd = mu.copy()
        odd[n//2] = 0.0
        self.ik = 1j*odd
        self.linear = -(1 + 1j*alpha) - 1j*disp*mu**2 - 1j*cubic*odd**3

    def slope(self, f):
        return ifft(self.ik*fft(f))

    def delayed(self, density):
        if self.raman == 0:
            return density
        return density + self.raman*self.slope(density).real

    def flow(self, f):
        kerr = 1j*f*self.delayed(abs(f)**2)
        return ifft(self.linear*fft(f)) + kerr + self.drive

    def tangent(self, f, v):
        change = 2*(f.conj()*v).real
        return (ifft(self.linear*fft(v)) + 1j*v*self.delayed(abs(f)**2)
                + 1j*f*self.delayed(change))


def real_pair(f):
    return np.concatenate([f.real, f.imag])


def gmres(apply, rhs, rtol=1e-10):
    """Full GMRES; 'left' spans the null space of the transposed Hessenberg
    matrix, which gives the least-squares residual without solving for it."""
    most, size = rhs.size, norm(rhs)
    basis = np.zeros((most + 1, most))
    hess = np.zeros((most + 1, most))
    left = np.zeros(most + 1)
    basis[0], left[0] = rhs/size, 1.0
    for j in range(most):
        w = apply(basis[j])
        for _ in range(2):
            coef = basis[:j+1] @ w
            w = w - coef @ basis[:j+1]
            hess[:j+1, j] += coef
        hess[j+1, j] = max(norm(w), 1e-300)
        left[j+1] = -(left[:j+1] @ hess[:j+1, j])/hess[j+1, j]
        if 1/norm(left[:j+2]) < rtol:
            target = np.zeros(j + 2)
            target[0] = size
            y = np.linalg.lstsq(hess[:j+2, :j+1], target, rcond=None)[0]
            return y @ basis[:j+1], j + 1
        basis[j+1] = w/hess[j+1, j]
    raise RuntimeError("GMRES did not converge")


def bordered_solve(ring, field, speed, pin, rhs, preconditioned=True):
    n, tilt = ring.n, ring.slope(field)
    scale = norm(tilt)

    def lift(y):
        v = y[:n] + 1j*y[n:2*n]
        if preconditioned:
            v = ifft(fft(v)/ring.linear)
        return v, y[2*n]/scale

    def apply(y):
        v, c = lift(y)
        image = ring.tangent(field, v) + speed*ring.slope(v) + c*tilt
        return np.append(real_pair(image), np.vdot(pin, v).real)

    y, count = gmres(apply, rhs)
    return (*lift(y), count)


def newton(ring, start):
    """Return field, drift speed and the history of rms residuals."""
    pin = ring.slope(start)
    pin = pin/norm(pin)

    def residual(f, c):
        return np.append(real_pair(ring.flow(f) + c*ring.slope(f)),
                         np.vdot(pin, f - start).real)

    field, speed, history = start.astype(complex), 0.0, []
    for _ in range(40):
        r = residual(field, speed)
        history.append(norm(r)/np.sqrt(ring.n))
        if history[-1] < 1e-10:
            return field, speed, history
        v, c, _count = bordered_solve(ring, field, speed, pin, -r)
        step = 1.0
        while step > 1e-3 and (norm(residual(field+step*v, speed+step*c))
                               > (1 - 1e-4*step)*norm(r)):
            step /= 2
        field, speed = field + step*v, speed + step*c
    raise RuntimeError("Newton did not converge")


def background(ring):
    a, power = ring.alpha, ring.drive**2
    roots = np.roots([1, -2*a, 1 + a*a, -power])
    rho = min(z.real for z in roots if abs(z.imag) < 1e-7)
    return ring.drive/(1 + 1j*(a - rho))


def sech_guess(ring, sign=1):
    phase = sign*np.arccos(np.sqrt(8*ring.alpha)/(np.pi*ring.drive))
    pulse = np.sqrt(2*ring.alpha)/np.cosh(
        np.sqrt(ring.alpha/ring.disp)*ring.theta)
    return background(ring) + np.exp(1j*phase)*pulse


def guess_error(ring, field, sign=1):
    guess = sech_guess(ring, sign)
    return norm(field - guess)/norm(guess - background(ring))


def walk_down(n, alpha, drive, disp, sign):
    """Solve at large detuning, where the guess is good, then walk down."""
    field, before, errors = None, None, []
    for scale in (8, 5.6, 4, 2.8, 2, 1.4, 1):
        ring = Ring(n, scale*alpha, np.sqrt(scale)*drive, scale*disp)
        start = (sech_guess(ring, sign) if field is None
                 else field*np.sqrt(scale/before))
        field = newton(ring, start)[0]
        errors.append(guess_error(ring, field, sign))
        before = scale
    return ring, field, errors


def jacobian(ring, field, speed=0.0):
    n = ring.n
    matrix = np.empty((2*n, 2*n))
    for j in range(n):
        for part, unit in ((0, 1.0), (n, 1j)):
            v = np.zeros(n, complex)
            v[j] = unit
            image = ring.tangent(field, v)
            if speed != 0:
                image = image + speed*ring.slope(v)
            matrix[:, j + part] = real_pair(image)
    return matrix


def unit_pair(f):
    x = real_pair(f)
    return x/norm(x)


def leading_index(spectrum):
    """Index of the largest real part once the translation mode is removed."""
    growth = spectrum.real.copy()
    growth[np.argmin(abs(spectrum))] = -np.inf
    return int(np.argmax(growth))


def march(ring, field, span, dt):
    """Fourth-order Runge-Kutta in the interaction picture."""
    steps = int(np.ceil(span/dt))
    dt = span/steps
    half = np.exp(ring.linear*dt/2)

    def bend(s):
        f = ifft(s)
        return fft(1j*f*ring.delayed(f.real**2 + f.imag**2) + ring.drive)

    s = fft(field)
    for _ in range(steps):
        moved = half*s
        k1 = half*(dt*bend(s))
        k2 = dt*bend(moved + k1/2)
        k3 = dt*bend(moved + k2/2)
        k4 = dt*bend(half*(moved + k3))
        s = half*(moved + k1/6 + k2/3 + k3/3) + k4/6
    return ifft(s)


def mode_error(ring, field, rate, vector, span):
    """Compare exp(rate*t) with half the difference of two full nonlinear
    evolutions that start from opposite small kicks."""
    vector = vector/np.max(abs(vector))

    def shape(t):
        x = (np.exp(rate*t)*vector).real
        return x[:ring.n] + 1j*x[ring.n:]

    small = 1e-4
    plus = march(ring, field + small*shape(0), span, 0.002)
    minus = march(ring, field - small*shape(0), span, 0.002)
    wanted = shape(span)
    return norm((plus - minus)/(2*small) - wanted)/norm(wanted)


def resample(field, n):
    pad = (n - field.size)//2
    return ifft(ifftshift(np.pad(fftshift(fft(field)), pad)))*n/field.size


# Rough typical silicon nitride ring, SI units
wavelength = 1550e-9
fsr, linewidth, d2_hz, d3_hz = 200e9, 50e6, 3e6, 10e3
group_index, n2, area = 2.1, 2.4e-19, 1e-12
raman_time = 2e-15
absorbed, thermal_resistance, dn_dt = 0.1, 700.0, 2.5e-5
omega = 2*np.pi*sc.c/wavelength
kappa, d1 = 2*np.pi*linewidth, 2*np.pi*fsr
kappa_ex = kappa/2
length = sc.c/(group_index*fsr)
kerr_g = sc.hbar*omega**2*sc.c*n2/(group_index**2*area*length)
alpha, drive, disp = 10.0, np.sqrt(12.0), d2_hz/linewidth
pump = drive**2*kappa**3*sc.hbar*omega/(8*kerr_g*kappa_ex)
to_mhz = kappa/2/(2*np.pi)/1e6

# Two branches, and the improvement of the guess at large detuning
coarse, soliton, errors = walk_down(256, alpha, drive, disp, 1)
_, saddle, _ = walk_down(256, alpha, drive, disp, -1)
assert errors[0] < 0.6*errors[-1]
fine = Ring(384, alpha, drive, disp)
field = newton(fine, resample(soliton, 384))[0]
sharp = Ring(768, alpha, drive, disp)
sharp_field = newton(sharp, resample(field, 768))[0]
assert np.max(abs(field))**2 > alpha
balance = np.mean(abs(field)**2)/(drive*np.mean(field.real))
assert abs(balance - 1) < 1e-8

# Pinning and quadratic convergence from a lopsided start
bump = 0.3*(1 + 1j)*np.exp(-((fine.theta - 0.06)/0.08)**2)
shifted, idle_speed, history = newton(fine, field + bump)
assert abs(idle_speed) < 1e-6
assert norm(abs(fft(shifted)) - abs(fft(field)))/norm(fft(field)) < 1e-6
usable = [r for r in history if r > 1e-10]
order = np.log(usable[-1]/usable[-2])/np.log(usable[-2]/usable[-3])
assert order > 1.5

# Krylov work on two meshes, with and without the preconditioner
work = {}
for n in (256, 512):
    ring = Ring(n, alpha, drive, disp)
    guess = sech_guess(ring)
    pin = ring.slope(guess)/norm(ring.slope(guess))
    rhs = np.append(-real_pair(ring.flow(guess)), 0.0)
    for helped in (True, False):
        work[n, helped] = bordered_solve(ring, guess, 0.0, pin, rhs, helped)[2]
assert abs(work[512, True] - work[256, True]) <= 5
assert work[512, False] > 1.4*work[256, False]
assert work[256, False] > 2*work[256, True]

# Translation and momentum identities of the continuous equation. The cut-off
# of high Fourier modes leaves a remainder that must vanish on refinement.
# On 768 points it is below the floor set by rounding and Newton tolerance.
matrix = jacobian(fine, field)
tilt = unit_pair(fine.slope(field))
null_fine = norm(matrix @ tilt)
sharp_matrix = jacobian(sharp, sharp_field)
null_sharp = norm(sharp_matrix @ unit_pair(sharp.slope(sharp_field)))
momentum = unit_pair(1j*sharp.slope(sharp_field))
momentum_error = norm(sharp_matrix.T @ momentum + 2*momentum)
del sharp_matrix
assert null_sharp < 1e-5
assert null_sharp < 0.01*null_fine
assert momentum_error < 1e-5

# Effect of the border, and pairing of the spectrum
bordered = np.block([[matrix, tilt[:, None]], [tilt[None, :], np.zeros((1, 1))]])
smallest_bare = svdvals(matrix)[-1]
smallest_bordered = svdvals(bordered)[-1]
assert smallest_bare < 1e-5 and smallest_bordered > 1e-2
spectrum = eigvals(matrix)
zero_mode = np.min(abs(spectrum))
pairing = np.max(np.min(abs(spectrum[:, None] + 2 + spectrum[None, :]), axis=1))
assert zero_mode < 1e-5 and pairing < 1e-4
lead = spectrum[leading_index(spectrum)]
assert lead.real < 0
coarse_spectrum = eigvals(jacobian(coarse, soliton))
coarse_lead = coarse_spectrum[leading_index(coarse_spectrum)]
assert abs(coarse_lead.real - lead.real) < 1e-3

# Left null vector from the eigenvector at -2; drift from cubic dispersion
w = np.random.default_rng(3).normal(size=2*fine.n)
for _ in range(3):
    w = np.linalg.solve(matrix + (2 + 1e-6)*np.eye(2*fine.n), w)
    w = w/norm(w)
left_null = np.concatenate([-w[fine.n:], w[:fine.n]])
assert norm(matrix.T @ left_null) < 1e-4
overlap = abs(left_null @ tilt)
assert overlap > 1e-3
cubic = d3_hz/(3*linewidth)
cubic_ring = Ring(384, alpha, drive, disp, cubic=cubic)
extra = real_pair(cubic_ring.flow(field) - fine.flow(field))
drift_formula = -(left_null @ extra)/(left_null @ real_pair(fine.slope(field)))
drift_newton = newton(cubic_ring, field)[1]
assert abs(drift_formula/drift_newton - 1) < 0.01

# Time evolution from the sech guess must reach the Newton solution
settled = march(coarse, sech_guess(coarse), 9/abs(lead.real), 0.003)
settle_error = norm(settled - soliton)/norm(soliton)
assert settle_error < 2e-3

# The other branch is a saddle with one growing mode
values, vectors = eig(jacobian(coarse, saddle))
assert np.sum(values.real > 1e-3) == 1
k = leading_index(values)
saddle_rate = values[k].real
saddle_error = mode_error(coarse, saddle, values[k], vectors[:, k], 0.5)
assert saddle_error < 1e-3


def lead_at(a, start):
    ring = Ring(256, a, drive, disp)
    f = newton(ring, start)[0]
    s = eigvals(jacobian(ring, f))
    return s[leading_index(s)], f


# Follow the stable branch to its oscillatory threshold
scan, a, branch = [(alpha, coarse_lead)], alpha, soliton
while True:
    a -= 0.5
    assert a > 4.4, "no oscillatory threshold found"
    value, following = lead_at(a, branch)
    scan.append((a, value))
    if value.real > 0:
        break
    branch = following
hopf = brentq(lambda x: lead_at(x, branch)[0].real, a, a + 0.5, xtol=1e-3)
hopf_value = lead_at(hopf, branch)[0]
assert abs(hopf_value.imag) > 1
breathing = Ring(256, hopf - 0.5, drive, disp)
unsteady = newton(breathing, following)[0]
values, vectors = eig(jacobian(breathing, unsteady))
k = leading_index(values)
breather = values[k]
assert breather.real > 0
breather_error = mode_error(breathing, unsteady, breather, vectors[:, k], 3.0)
assert breather_error < 1e-3

# Explicit four-wave sums in SI units test the scaling of the equation
edge = sharp.n//2 - 1
middle = sharp.n//2
lines = fftshift(fft(sharp_field))/sharp.n
amps = np.sqrt(kappa/(2*kerr_g))*lines[middle-edge:middle+edge+1]
mu = np.arange(-edge, edge + 1)
mixing = np.convolve(np.convolve(amps, amps), amps.conj()[::-1])
mixing = mixing[2*edge:4*edge+1]
detuning = alpha*kappa/2
rate = (-(kappa/2 + 1j*(detuning + np.pi*d2_hz*mu**2))*amps
        + 1j*kerr_g*mixing)
injection = np.sqrt(kappa_ex*pump/(sc.hbar*omega))
rate[edge] += injection
mode_residual = norm(rate)/injection
assert mode_residual < 1e-5

# Raman delay and cubic dispersion together. The delay is expanded to first
# order, which gives a spurious gain growing with |mu|. The leading real part
# therefore depends on the grid cut-off and does not decide stability.
full = Ring(256, alpha, drive, disp, cubic=cubic, raman=d1*raman_time)
real_field, real_speed, _ = newton(full, soliton)
density = abs(real_field)**2
carried = np.mean((real_field.conj()*full.slope(real_field)).imag)
push = -0.5*full.raman*np.mean(full.slope(density).real**2)
assert abs(carried/push - 1) < 1e-4
later = march(full, real_field, 5.0, 0.002)
wave = np.exp(1j*full.theta)
turn = np.angle(np.sum(abs(later)**2*wave)/np.sum(density*wave))
assert abs(turn/5.0/real_speed - 1) < 5e-3
real_spectrum = eigvals(jacobian(full, real_field, real_speed))
real_lead = real_spectrum[leading_index(real_spectrum)]
weights = abs(fft(real_field))**2
weights[0] = 0
raman_lines = np.sum(fftfreq(256, 1/256)*weights)/np.sum(weights)

# Device numbers
dense = abs(resample(sharp_field, 768*32))**2
fwhm = np.sum(dense > dense.max()/2)/dense.size/fsr
sech_fwhm = 2*np.arccosh(np.sqrt(2))*np.sqrt(disp/alpha)/d1
line_power = kappa_ex*sc.hbar*omega*abs(amps)**2
strong = int(np.sum(line_power > 1e-6))
comb_power = np.sum(line_power) - line_power[edge]
photons = np.sum(abs(amps)**2)
heating = absorbed*(kappa - kappa_ex)*photons*sc.hbar*omega*thermal_resistance
heat_shift = omega/(2*np.pi)*dn_dt/group_index*heating
peak_power = sc.hbar*omega*fsr*kappa/(2*kerr_g)*dense.max()
peak_field = np.sqrt(2*peak_power/area/(group_index*sc.epsilon_0*sc.c))
steepening = 1/(omega*np.sqrt(disp/alpha)/d1)
beta2 = -group_index*2*np.pi*d2_hz/(sc.c*d1**2)

print(f"pump wavelength {wavelength*1e9:.0f} nm")
print(f"mode spacing {fsr/1e9:.0f} GHz, linewidth {linewidth/1e6:.0f} MHz")
print(f"D2/2pi {d2_hz/1e6:.1f} MHz, D3/2pi {d3_hz/1e3:.0f} kHz")
print(f"group index {group_index:.1f}, mode area {area*1e12:.1f} um^2")
print(f"n2 {n2:.1e} m^2/W, group dispersion {beta2*1e27:.1f} fs^2/mm")
print(f"ring length {length*1e6:.0f} um, Kerr shift g {kerr_g:.2f} rad/s")
print(f"alpha {alpha:.1f}, F^2 {drive**2:.1f}, d {disp:.3f} (no unit)")
print(f"detuning {alpha*to_mhz:.0f} MHz, pump power {pump*1e3:.2f} mW")
print(f"sech guess error, alpha {8*alpha:.0f}: {errors[0]:.4f} (relative)")
print(f"sech guess error, alpha {alpha:.0f}: {errors[-1]:.4f} (relative)")
print("Newton rms residuals, lopsided start (no unit):")
for i in range(0, len(history), 5):
    print("  " + " ".join(f"{r:.1e}" for r in history[i:i+5]))
print(f"observed Newton order {order:.2f}, idle drift {idle_speed:.1e}")
for n in (256, 512):
    print(f"GMRES steps, {n} points: {work[n, True]} with, "
          f"{work[n, False]} without preconditioner")
print(f"null-mode remainder, {fine.n} points: {null_fine:.1e} (kappa/2)")
print(f"null-mode remainder, {sharp.n} points: {null_sharp:.1e} (kappa/2)")
print(f"smallest singular value, bare J: {smallest_bare:.1e}")
print(f"smallest singular value, bordered J: {smallest_bordered:.3f}")
print(f"translation eigenvalue size {zero_mode:.1e} (kappa/2)")
print(f"spectrum pairing error {pairing:.1e} (kappa/2)")
print(f"left-null/translation overlap {overlap:.3f} (no unit)")
print(f"leading eigenvalue {lead.real:.4f} +- {abs(lead.imag):.4f}i (kappa/2)")
print(f"slowest decay time {2/kappa/abs(lead.real)*1e9:.2f} ns")
print(f"time evolution minus Newton {settle_error:.1e} (relative)")
print(f"saddle growth rate {saddle_rate:.4f} (kappa/2)")
print(f"saddle mode error in time evolution {saddle_error:.1e} (relative)")
print("alpha: leading real part (kappa/2)")
for i in range(0, len(scan), 3):
    print("  " + "; ".join(f"{x:.1f}: {v.real:.4f}" for x, v in scan[i:i+3]))
print(f"Hopf alpha {hopf:.3f}, detuning {hopf*to_mhz:.1f} MHz")
print(f"Hopf oscillation frequency {abs(hopf_value.imag)*to_mhz:.1f} MHz")
print(f"at alpha {hopf-0.5:.3f}: growth {breather.real:.4f} (kappa/2)")
print(f"breathing mode error {breather_error:.1e} (relative)")
print(f"SI four-wave residual {mode_residual:.1e} (of drive)")
print(f"pulse FWHM {fwhm*1e15:.1f} fs, sech estimate {sech_fwhm*1e15:.1f} fs")
print(f"lines above 1 uW, pump line included: {strong}")
print(f"their span {(strong-1)*fsr/1e12:.1f} THz = "
      f"{(strong-1)*fsr*sc.h/sc.e*1e3:.1f} meV")
print(f"comb power without pump line {comb_power*1e3:.3f} mW")
print(f"cubic-dispersion drift: formula {drift_formula*to_mhz*1e3:.2f} kHz")
print(f"cubic-dispersion drift: Newton {drift_newton*to_mhz*1e3:.2f} kHz")
print(f"Raman delay {raman_time*1e15:.1f} fs, "
      f"comb shift {raman_lines*fsr/1e12:.3f} THz")
print(f"Raman+cubic repetition-rate shift {real_speed*to_mhz:.3f} MHz")
print(f"Raman+cubic leading real part, set by grid cut-off: {real_lead.real:.4f} (kappa/2)")
print(f"self-steepening parameter {steepening:.4f} (no unit)")
print(f"absorbed part of internal loss {absorbed:.2f} (no unit)")
print(f"thermal resistance {thermal_resistance:.0f} K/W, dn/dT {dn_dt:.1e} /K")
print(f"heating {heating:.4f} K, thermal shift {heat_shift/1e6:.1f} MHz")
print(f"peak circulating power {peak_power:.1f} W")
print(f"peak optical field {peak_field/1e8:.2f} MV/cm")
print(f"two-photon energy {2*sc.hbar*omega/sc.e:.3f} eV")
print("finished without a failed check")
```

Running it gives:

```
pump wavelength 1550 nm
mode spacing 200 GHz, linewidth 50 MHz
D2/2pi 3.0 MHz, D3/2pi 10 kHz
group index 2.1, mode area 1.0 um^2
n2 2.4e-19 m^2/W, group dispersion -83.6 fs^2/mm
ring length 714 um, Kerr shift g 3.56 rad/s
alpha 10.0, F^2 12.0, d 0.060 (no unit)
detuning 250 MHz, pump power 10.66 mW
sech guess error, alpha 80: 0.0123 (relative)
sech guess error, alpha 10: 0.0976 (relative)
Newton rms residuals, lopsided start (no unit):
  1.6e+00 1.1e-01 2.3e-03 1.2e-05 2.3e-10
  2.1e-13
observed Newton order 2.07, idle drift -1.2e-13
GMRES steps, 256 points: 11 with, 458 without preconditioner
GMRES steps, 512 points: 11 with, 970 without preconditioner
null-mode remainder, 384 points: 3.2e-05 (kappa/2)
null-mode remainder, 768 points: 3.9e-11 (kappa/2)
smallest singular value, bare J: 6.0e-12
smallest singular value, bordered J: 0.145
translation eigenvalue size 4.1e-11 (kappa/2)
spectrum pairing error 2.2e-12 (kappa/2)
left-null/translation overlap 0.145 (no unit)
leading eigenvalue -1.0000 +- 1602.9527i (kappa/2)
slowest decay time 6.37 ns
time evolution minus Newton 1.5e-05 (relative)
saddle growth rate 3.9827 (kappa/2)
saddle mode error in time evolution 4.9e-06 (relative)
alpha: leading real part (kappa/2)
  10.0: -1.0000; 9.5: -1.0000; 9.0: -1.0000
  8.5: -1.0000; 8.0: -1.0000; 7.5: -0.3393
  7.0: -0.0584; 6.5: 0.0997
Hopf alpha 6.844, detuning 171.1 MHz
Hopf oscillation frequency 161.7 MHz
at alpha 6.344: growth 0.1343 (kappa/2)
breathing mode error 8.9e-06 (relative)
SI four-wave residual 2.0e-13 (of drive)
pulse FWHM 102.3 fs, sech estimate 108.7 fs
lines above 1 uW, pump line included: 41
their span 8.0 THz = 33.1 meV
comb power without pump line 0.465 mW
cubic-dispersion drift: formula 295.23 kHz
cubic-dispersion drift: Newton 295.36 kHz
Raman delay 2.0 fs, comb shift -0.492 THz
Raman+cubic repetition-rate shift -6.486 MHz
Raman+cubic leading real part, set by grid cut-off: -0.8414 (kappa/2)
self-steepening parameter 0.0133 (no unit)
absorbed part of internal loss 0.10 (no unit)
thermal resistance 700 K/W, dn/dT 2.5e-05 /K
heating 0.0378 K, thermal shift 87.0 MHz
peak circulating power 24.4 W
peak optical field 0.94 MV/cm
two-photon energy 1.600 eV
finished without a failed check
```
